# Why precession frequency falls in in-plane films and rises in normal ones: verification in Python

```python
"""
Result under test: nonlinear frequency shift of a uniformly magnetized film.
Energy / (mu0 Ms^2 V) = -h m_axis + d m_z^2 / 2, with z the film normal,
h = applied field / Ms, d = net demagnetizing coefficient (bare film: 1).
axis = 2: field along the normal; axis = 0: field in the plane.
p = solid angle enclosed by the orbit / (4 pi); frequencies in units of
omega_M = gamma mu0 Ms; time in units of 1 / omega_M.
  normal film  : omega = h - d + 2 d p                          (exact)
  in-plane film: omega = sqrt(h(h+d)) - p d(4h+d)/(4(h+d)) + O(p^2)
Orbits are integrated from the equation of motion and compared with these.
"""
from types import SimpleNamespace
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipk


def cross(u, v):
    return [u[1]*v[2] - u[2]*v[1], u[2]*v[0] - u[0]*v[2],
            u[0]*v[1] - u[1]*v[0]]


def effective_field(m, h, d, axis):
    b = [0.0*m[0], 0.0*m[0], -d*m[2]]
    b[axis] = b[axis] + h
    return b


def velocity(m, h, d, axis, alpha=0.0, torque=0.0):
    """Precession, damping toward the field, spin torque away from the axis."""
    b = effective_field(m, h, d, axis)
    g = [alpha*component for component in b]
    g[axis] = g[axis] - torque
    mg = cross(m, g)
    return [-c for c in cross(m, [b[k] + mg[k] for k in range(3)])]


def linear_frequency(h, d, axis):
    return h - d if axis == 2 else np.sqrt(h*(h + d))


def shift_coefficient(h, d, axis):
    return 2*d if axis == 2 else -d*(4*h + d)/(4*(h + d))


def orbit(angle, h, d, axis, alpha=0.0, torque=0.0):
    """Integrate one cycle started at the given angle from the field axis."""
    i, j = (axis + 1) % 3, (axis + 2) % 3
    start = np.zeros(3)
    start[i], start[axis] = np.sin(angle), np.cos(angle)

    def crossing(t, m):
        return m[j]
    crossing.direction = 1
    period0 = 2*np.pi/linear_frequency(h, d, axis)
    run = solve_ivp(lambda t, m: velocity(m, h, d, axis, alpha, torque),
                    (0, 2.2*period0), start, method="DOP853", rtol=1e-11,
                    atol=1e-13, events=crossing, dense_output=True)
    times = run.t_events[0]
    period = times[times > 0.1*period0][0]
    m = run.sol(np.arange(400)*period/400)
    v = velocity(m, h, d, axis)
    b = effective_field(m, h, d, axis)
    p = np.mean((m[i]*v[j] - m[j]*v[i])/(1 + m[axis]))*period/(4*np.pi)
    mb = sum(m[k]*b[k] for k in range(3))
    loss = np.mean(sum(b[k]**2 for k in range(3)) - mb**2)
    gain = np.mean(b[axis] - mb*m[axis])
    return SimpleNamespace(
        freq=2*np.pi/period, p=p, ratio=loss/gain,
        energy=-h*start[axis] + d*start[2]**2/2,
        lift=np.arcsin(np.max(np.abs(m[2]))),
        drift=run.sol(period)[axis] - start[axis])


def angle_for(p, h, d, axis):
    return brentq(lambda x: orbit(x, h, d, axis).p - p, 0.02, 1.2, xtol=1e-9)


# --- Symbolic check of the canonical variables and of the orbit average ---
Q, P, psi = sp.symbols("Q P psi", real=True)
hs, ds, J = sp.symbols("h d J", positive=True)
S = (Q**2 + P**2)/2
m_sym = sp.Matrix([1 - 2*S, sp.sqrt(2)*Q*sp.sqrt(1 - S),
                   sp.sqrt(2)*P*sp.sqrt(1 - S)])
H_sym = (-hs*m_sym[0] + ds*m_sym[2]**2/2)/2
from_canonical = (m_sym.diff(Q)*(-H_sym.diff(P)) + m_sym.diff(P)*H_sym.diff(Q))
from_torque = -m_sym.cross(sp.Matrix([hs, 0, -ds*m_sym[2]]))
for q_val, p_val in ((0.3, 0.4), (-0.5, 0.2)):
    point = {Q: q_val, P: p_val, hs: 0.7, ds: 1.3}
    gap = (from_canonical - from_torque).subs(point)
    assert max(abs(float(sp.N(g))) for g in gap) < 1e-12
stretch2 = sp.sqrt((hs + ds)/hs)
on_ellipse = sp.expand(sp.expand(H_sym).subs(
    {Q: sp.sqrt(2*J*stretch2)*sp.cos(psi),
     P: sp.sqrt(2*J/stretch2)*sp.sin(psi)}))
mean_H = sp.integrate(on_ellipse, (psi, 0, 2*sp.pi))/(2*sp.pi)
averaged_freq = sp.diff(mean_H, J)
for h_val, d_val in ((0.1, 1.0), (1.5, 1.0), (0.6, 0.3)):
    for J_val in (0.0, 0.03):
        value = float(averaged_freq.subs({hs: h_val, ds: d_val, J: J_val}))
        law = (linear_frequency(h_val, d_val, 0)
               + J_val*shift_coefficient(h_val, d_val, 0))
        assert abs(value - law) < 1e-12

# --- Frequency equals half the slope of energy against p on real orbits ---
for case in ((1.5, 1.0, 2), (0.1, 1.0, 0), (1.5, 1.0, 0)):
    low, mid, high = (orbit(0.7 + s, *case) for s in (-0.003, 0.0, 0.003))
    slope = (high.energy - low.energy)/(high.p - low.p)/2
    assert abs(slope/mid.freq - 1) < 1e-4

# --- Normal film: law holds at every angle, not only small ones ---
for angle in (0.2, 0.8, 1.4):
    o = orbit(angle, 1.5, 1.0, 2)
    assert abs(o.freq - (0.5 + 2*o.p)) < 1e-7

# --- Shift coefficients measured from small orbits; d = 0 and d < 0 too ---
measured = {}
for case in ((1.5, 1.0, 2), (0.1, 1.0, 0), (0.5, 1.0, 0), (1.5, 1.0, 0),
             (0.5, 0.0, 0), (0.5, 0.0, 2), (0.5, -0.2, 0), (0.5, -0.2, 2)):
    o1, o2 = orbit(0.10, *case), orbit(0.14, *case)
    s1, s2 = ((o.freq - linear_frequency(*case))/o.p for o in (o1, o2))
    measured[case] = (s1*o2.p - s2*o1.p)/(o2.p - o1.p)
    assert abs(measured[case] - shift_coefficient(*case)) < 1e-3
assert measured[(0.5, -0.2, 0)] > 0 > measured[(0.5, -0.2, 2)]
# Without demagnetization a large orbit keeps the small-orbit frequency.
assert abs(orbit(1.0, 0.5, 0.0, 0).freq - 0.5) < 1e-7

# --- Weak in-plane field: the film swings like a pendulum ---
weak = (1e-4, 1.0, 0)
pendulum = np.pi/(2*ellipk(np.sin(0.5)**2))
assert abs(orbit(1.0, *weak).freq/linear_frequency(*weak) - pendulum) < 1e-3

# --- Worked example ---
mu0_Ms = 1.0
gamma = constants.value("electron gyromag. ratio")
f_M = gamma*mu0_Ms/(2*np.pi)/1e9
p_ref = 0.01
alpha = 0.005
print(f"mu0 Ms = {mu0_Ms:.1f} T, Ms = {mu0_Ms/constants.mu_0/1e3:.1f} kA/m")
print(f"gamma = {gamma:.5e} rad/(s T)")
print(f"omega_M/(2 pi) = {f_M:.3f} GHz")
print(f"reference amplitude p = {p_ref}, damping in driven test = {alpha}")
for name, case in (("NORMAL, 1.5 T", (1.5, 1.0, 2)),
                   ("IN-PLANE, 0.1 T", (0.1, 1.0, 0)),
                   ("IN-PLANE, 1.5 T", (1.5, 1.0, 0))):
    f0, coef = linear_frequency(*case), shift_coefficient(*case)
    angle = angle_for(p_ref, *case)
    o = orbit(angle, *case)
    o_double = orbit(angle_for(2*p_ref, *case), *case)
    o_small = orbit(0.02, *case)
    threshold = case[0] - case[1] if case[2] == 2 else case[0] + case[1]/2
    assert abs(o_small.ratio - threshold) < 1e-3
    # Balanced damping and torque: orbit nearly closes, frequency barely changes.
    driven = orbit(angle, *case, alpha=alpha, torque=alpha*o.ratio)
    damped = orbit(angle, *case, alpha=alpha)
    assert abs(driven.drift) < 0.05*abs(damped.drift)
    assert abs(driven.freq - o.freq) < 0.05*abs(o.freq - f0)
    print(f"{name}")
    print(f"  small-amplitude frequency = {f0*f_M:.4f} GHz")
    print(f"  shift coefficient: formula {coef:.4f}, "
          f"measured {measured[case]:.4f} (units omega_M)")
    print(f"  shift coefficient = {coef*f_M:.3f} GHz per unit p")
    print(f"  frequency at p=0.01: formula {(f0 + coef*p_ref)*f_M:.4f}, "
          f"integrated {o.freq*f_M:.4f} GHz")
    print(f"  integrated shift = {(o.freq - f0)*f_M*1e3:.1f} MHz")
    print(f"  driven, damped cycle frequency = {driven.freq*f_M:.4f} GHz")
    print(f"  largest angle from field axis = {np.degrees(angle):.2f} deg")
    if case[2] == 0:
        print(f"  largest angle out of plane = {np.degrees(o.lift):.2f} deg")
    print(f"  torque/damping ratio a/alpha: p->0 {threshold:.4f}, "
          f"p=0.01 {o.ratio:.4f}, p=0.02 {o_double.ratio:.4f}")

print("IN-PLANE, 0.1 T, large swings: angle (deg), p, integrated, formula (GHz)")
case = (0.1, 1.0, 0)
previous = linear_frequency(*case)
for degrees in (10, 20, 40, 60, 80, 100):
    o = orbit(np.radians(degrees), *case)
    assert o.freq < previous
    previous = o.freq
    law = linear_frequency(*case) + shift_coefficient(*case)*o.p
    print(f"  {degrees:3d}  {o.p:.5f}  {o.freq*f_M:.4f}  {law*f_M:.4f}")
print("OK")
```

Running it gives:

```
mu0 Ms = 1.0 T, Ms = 795.8 kA/m
gamma = 1.76086e+11 rad/(s T)
omega_M/(2 pi) = 28.025 GHz
reference amplitude p = 0.01, damping in driven test = 0.005
NORMAL, 1.5 T
  small-amplitude frequency = 14.0125 GHz
  shift coefficient: formula 2.0000, measured 2.0000 (units omega_M)
  shift coefficient = 56.050 GHz per unit p
  frequency at p=0.01: formula 14.5730, integrated 14.5730 GHz
  integrated shift = 560.5 MHz
  driven, damped cycle frequency = 14.5730 GHz
  largest angle from field axis = 11.48 deg
  torque/damping ratio a/alpha: p->0 0.5000, p=0.01 0.5200, p=0.02 0.5400
IN-PLANE, 0.1 T
  small-amplitude frequency = 9.2948 GHz
  shift coefficient: formula -0.3182, measured -0.3182 (units omega_M)
  shift coefficient = -8.917 GHz per unit p
  frequency at p=0.01: formula 9.2057, integrated 9.2053 GHz
  integrated shift = -89.6 MHz
  driven, damped cycle frequency = 9.2050 GHz
  largest angle from field axis = 20.93 deg
  largest angle out of plane = 6.29 deg
  torque/damping ratio a/alpha: p->0 0.6000, p=0.01 0.6046, p=0.02 0.6094
IN-PLANE, 1.5 T
  small-amplitude frequency = 54.2701 GHz
  shift coefficient: formula -0.7000, measured -0.7000 (units omega_M)
  shift coefficient = -19.617 GHz per unit p
  frequency at p=0.01: formula 54.0739, integrated 54.0735 GHz
  integrated shift = -196.6 MHz
  driven, damped cycle frequency = 54.0735 GHz
  largest angle from field axis = 13.04 deg
  largest angle out of plane = 10.10 deg
  torque/damping ratio a/alpha: p->0 2.0000, p=0.01 1.9935, p=0.02 1.9870
IN-PLANE, 0.1 T, large swings: angle (deg), p, integrated, formula (GHz)
   10  0.00229  9.2744  9.2744
   20  0.00913  9.2131  9.2134
   40  0.03589  8.9696  8.9748
   60  0.07840  8.5695  8.5958
   80  0.13351  8.0205  8.1044
  100  0.19685  7.3311  7.5395
OK
```
